**Coherent imaging kernels from an SVD of shifted pupils**

The program tests that the matrix A_sf = √w_s P(f+s), with source weights w_s, pupil P, source points s and mask frequencies f, yields the coherent kernels of the transmission-cross-coefficient matrix (TCC) through its singular-value decomposition. It asserts agreement with an explicitly summed and diagonalized TCC in spectrum and image, and in spectrum alone for a small period at which A is the larger matrix. It also asserts the truncation bound and its sharpness, the mean-error formula, the smaller TCC error of the SVD compared with a thinned source, and the near-constancy of the captured fraction when the period doubles. A two-pinhole image is compared with a closed Airy and annular-coherence formula; the largest deviation is 0.0026 of a single pinhole's peak. For two nearly parallel rows, the SVD recovers a singular value of 5.204 × 10⁻⁹, while the TCC route returns only rounding noise, 5.9 × 10⁻⁷ in this run. In the 248 nm example, A has 5.7 times fewer entries than the TCC, and 20 kernels reproduce the image to 0.0008 of the clear field on the sampled grid. The output also sizes neglected effects on a 200 nm hole; the largest is a 17 nm narrowing for 100 nm of added defocus.

## Verification by program

```python
"""Coherent imaging kernels from an SVD of source-shifted pupil vectors.

Result under test: with A[s, f] = sqrt(w_s) P(f + s) and A = U diag(sv) Vh,
the image of a mask with Fourier coefficients M(f) is
    I(x) = sum_k sv_k^2 | sum_f Vh[k, f] M(f) exp(2 pi i f.x) |^2,
the same as from the transmission-cross-coefficient matrix (TCC)
    T(f, f') = sum_s w_s P(f + s) conj(P(f' + s)), which need not be formed.
s: source point, f: mask frequency (both 1/nm at wafer scale), P: pupil,
w_s: source weights with sum 1.  Lengths are in nm; clear-field intensity is 1.
"""
import numpy as np
from scipy.special import j1

WAVELENGTH, NA = 248.0, 0.70
SIGMA_IN, SIGMA_OUT = 0.5, 0.8
FOCUS, COMA = 150.0, 0.03            # nm, waves
PERIOD, HOLE = 3000.0, 200.0
CUTOFF = NA / WAVELENGTH
# openings: centre x, centre y, width, height
OPENINGS = [(0, 0, HOLE, HOLE), (450, 0, HOLE, HOLE), (150, -420, 600, 200)]


def frequencies(period):
    limit = (1 + SIGMA_OUT) * CUTOFF
    n = int(limit * period) + 1
    index = np.arange(-n, n + 1) / period
    fx, fy = np.meshgrid(index, index, indexing="ij")
    keep = np.hypot(fx, fy) <= limit
    return fx[keep], fy[keep]


def source_points(step):
    n = int(round(1 / step))
    u = (np.arange(-n, n) + 0.5) * step
    sx, sy = np.meshgrid(u, u, indexing="ij")
    radius = np.hypot(sx, sy)
    keep = (radius >= SIGMA_IN) & (radius <= SIGMA_OUT)
    return sx[keep] * CUTOFF, sy[keep] * CUTOFF


def pupil(gx, gy, focus, coma):
    g2 = gx**2 + gy**2
    rho2 = g2 / CUTOFF**2
    kz = np.sqrt(np.maximum(1 / WAVELENGTH**2 - g2, 0)) - 1 / WAVELENGTH
    waves = focus * kz + coma * (3 * rho2 - 2) * gx / CUTOFF
    return (rho2 <= 1) * np.exp(2j * np.pi * waves)


def shifted_pupils(src, frq, focus=FOCUS, coma=COMA):
    gx = src[0][:, None] + frq[0][None, :]
    gy = src[1][:, None] + frq[1][None, :]
    return pupil(gx, gy, focus, coma) / np.sqrt(len(src[0]))


def explicit_tcc(src, frq):
    total = np.zeros((len(frq[0]), len(frq[0])), complex)
    for sx, sy in zip(*src):
        p = pupil(frq[0] + sx, frq[1] + sy, FOCUS, COMA)
        total += np.outer(p, p.conj()) / len(src[0])
    return total


def mask_spectrum(frq, edge_bias=0.0):
    total = np.zeros(len(frq[0]), complex)
    for cx, cy, w, h in OPENINGS:
        w, h = w - 2 * edge_bias, h - 2 * edge_bias
        total += (w * h / PERIOD**2 * np.sinc(frq[0] * w) * np.sinc(frq[1] * h)
                  * np.exp(-2j * np.pi * (frq[0] * cx + frq[1] * cy)))
    return total


def waves_at(frq, x, y):
    return np.exp(2j * np.pi * (np.outer(frq[0], x) + np.outer(frq[1], y)))


def intensity(rows, spectrum_waves):
    return np.sum(np.abs(rows @ spectrum_waves)**2, axis=0)


def printed_width(x, profile, threshold):
    centre = np.where(np.abs(x) <= HOLE / 2)[0]
    peak = centre[np.argmax(profile[centre])]
    below = np.where(profile < threshold)[0]
    left, right = below[below < peak], below[below > peak]
    if profile[peak] <= threshold or len(left) == 0 or len(right) == 0:
        return float("nan")
    i, j = left[-1], right[0]
    xl = x[i] + (threshold - profile[i]) / (profile[i+1] - profile[i]) * (x[i+1] - x[i])
    xr = x[j-1] + (threshold - profile[j-1]) / (profile[j] - profile[j-1]) * (x[j] - x[j-1])
    return xr - xl


# ---- kernels by SVD, and the same quantities from the explicit TCC
frq, src = frequencies(PERIOD), source_points(0.1)
n_f, n_s = len(frq[0]), len(src[0])
A = shifted_pupils(src, frq)
_, sv, Vh = np.linalg.svd(A, full_matrices=False)
weight = sv**2
kernels = sv[:, None] * Vh
M = mask_spectrum(frq)
energy = np.sum(np.abs(M)**2)

N_GRID = 64
axis = np.arange(N_GRID) * PERIOD / N_GRID
X, Y = np.meshgrid(axis, axis, indexing="ij")
MW = M[:, None] * waves_at(frq, X.ravel(), Y.ravel())
x_cut = np.arange(-220.0, 221.0)
cut_waves = waves_at(frq, x_cut, 0 * x_cut)
MC = M[:, None] * cut_waves

T = explicit_tcc(src, frq)
eigval, eigvec = np.linalg.eigh(T)
eigval, eigvec = eigval[::-1], eigvec[:, ::-1]
spectrum_error = np.max(np.abs(eigval[:n_s] - weight)) / weight[0]
assert spectrum_error < 1e-11
assert np.max(np.abs(eigval[n_s:])) < 1e-11 * weight[0]

image = intensity(A, MW)                       # source-point sum
per_kernel = np.abs(kernels @ MW)**2
partial = np.cumsum(per_kernel, axis=0)
hopkins_cut = np.einsum("fx,fx->x", MC, T @ MC.conj()).real
abbe_cut = intensity(A, MC)
kernel_cut = np.cumsum(np.abs(kernels @ MC)**2, axis=0)
image_error = max(np.max(np.abs(partial[-1] - image)),
                  np.max(np.abs(kernel_cut[-1] - hopkins_cut)))
assert image_error < 1e-11
K_TEST = 20
eig_rows = np.sqrt(eigval[:K_TEST, None]) * eigvec[:, :K_TEST].T
assert np.max(np.abs(intensity(eig_rows, MC) - kernel_cut[K_TEST - 1])) < 1e-9

# ---- small period: more source points than frequencies, same spectrum
frq_small = frequencies(600.0)
sv_small = np.linalg.svd(shifted_pupils(src, frq_small), compute_uv=False)
eig_small = np.linalg.eigvalsh(explicit_tcc(src, frq_small))[::-1]
assert len(frq_small[0]) < n_s
assert np.allclose(sv_small**2, eig_small, atol=1e-11 * eig_small[0])

# ---- truncation: sign, bound, sharpness, mean error, optimality
errors = image[None, :] - partial
assert errors.min() > -1e-11
max_error = errors.max(axis=1)
bound = np.append(weight[1:], 0.0) * energy
assert np.all(max_error <= bound + 1e-11)
worst = Vh[K_TEST].conj()[:, None]             # unit-energy worst spectrum at x = 0
gap = intensity(A, worst)[0] - intensity(kernels[:K_TEST], worst)[0]
assert abs(gap - weight[K_TEST]) < 1e-11 * weight[0]
mean_formula = np.sum(np.abs(M)**2 * np.sum(np.abs(kernels[K_TEST:])**2, axis=0))
assert abs(errors[K_TEST - 1].mean() - mean_formula) < 1e-12

src_coarse = source_points(0.2)
n_c = len(src_coarse[0])
A_coarse = shifted_pupils(src_coarse, frq)
coarse_norm = np.max(np.abs(np.linalg.eigvalsh(T - explicit_tcc(src_coarse, frq))))
svd_norm = np.max(np.abs(np.linalg.eigvalsh(
    T - kernels[:n_c].T @ kernels[:n_c].conj())))
assert abs(svd_norm - weight[n_c]) < 1e-10 * weight[0]
assert coarse_norm >= svd_norm
coarse_image_error = np.max(np.abs(intensity(A_coarse, MW) - image))

# ---- larger period: captured fraction settles although the TCC grows
frq_large = frequencies(2 * PERIOD)
sv_large = np.linalg.svd(shifted_pupils(src, frq_large), compute_uv=False)
fraction = np.cumsum(weight) / weight.sum()
fraction_large = np.cumsum(sv_large**2) / np.sum(sv_large**2)
assert abs(fraction[K_TEST - 1] - fraction_large[K_TEST - 1]) < 0.01

# ---- two pinholes, ideal pupil: closed Airy and annular-coherence formula
def airy(v):
    v = np.where(np.abs(v) < 1e-9, 1e-9, v)
    return 2 * j1(v) / v


SEPARATION = 300.0
_, s_ideal, v_ideal = np.linalg.svd(shifted_pupils(src, frq_large, 0, 0),
                                   full_matrices=False)
xp = np.linspace(-400, 400, 161)
pin_waves = (waves_at(frq_large, xp - SEPARATION / 2, 0 * xp)
             + waves_at(frq_large, xp + SEPARATION / 2, 0 * xp))
pupil_area = np.pi * (CUTOFF * 2 * PERIOD)**2
pin_image = intensity(s_ideal[:, None] * v_ideal, pin_waves) / pupil_area**2
q = 2 * np.pi * CUTOFF
h1, h2 = airy(q * (xp - SEPARATION / 2)), airy(q * (xp + SEPARATION / 2))
coherence = ((SIGMA_OUT**2 * airy(q * SIGMA_OUT * SEPARATION)
              - SIGMA_IN**2 * airy(q * SIGMA_IN * SEPARATION))
             / (SIGMA_OUT**2 - SIGMA_IN**2))
pin_error = np.max(np.abs(pin_image - (h1**2 + h2**2 + 2 * coherence * h1 * h2)))
incoherent_error = np.max(np.abs(pin_image - (h1**2 + h2**2)))
# tolerance: sampled source, hard pupil edge on a frequency lattice, periodic copies
assert pin_error < 0.03 and incoherent_error > 0.05

# ---- weak kernel of two almost coincident source points
inside = np.hypot(*frq) < CUTOFF
slope = frq[0][inside] / CUTOFF
first = pupil(frq[0][inside], frq[1][inside], FOCUS, 0)
DELTA = 1e-9
pair = np.array([first, first * np.exp(1j * DELTA * slope)])
n_in = len(slope)
weak_exact = (DELTA * np.sqrt(n_in * np.sum(slope**2) - np.sum(slope)**2)
              / np.sqrt(2 * n_in))
weak_svd = np.linalg.svd(pair, compute_uv=False)[1]
weak_tcc = np.sqrt(abs(np.linalg.eigvalsh(pair.T @ pair.conj())[-2]))
assert abs(weak_svd / weak_exact - 1) < 1e-3
assert abs(weak_tcc / weak_exact - 1) > 1

# ---- printed width and sizes of neglected effects
edge_waves = M[:, None] * waves_at(frq, np.array([-HOLE / 2, HOLE / 2]), np.zeros(2))
threshold = intensity(A, edge_waves).mean()
width = printed_width(x_cut, abbe_cut, threshold)
assert np.isfinite(width)

src_fine = source_points(0.05)
A_fine = shifted_pupils(src_fine, frq)
fine_image_error = np.max(np.abs(intensity(A_fine, MW) - image))

RESIST_INDEX, REDUCTION = 1.7, 4.0
gx = src[0][:, None] + frq[0][None, :]
gy = src[1][:, None] + frq[1][None, :]
a, b = gx * WAVELENGTH / RESIST_INDEX, gy * WAVELENGTH / RESIST_INDEX
c = np.sqrt(np.maximum(1 - a**2 - b**2, 1e-6))
cos_mask = np.sqrt(1 - (gx**2 + gy**2) * (WAVELENGTH / REDUCTION)**2)
base = A * np.sqrt(cos_mask / c) / np.sqrt(2)
vector_rows = np.vstack([base * t for t in (
    1 - a**2 / (1 + c), -a * b / (1 + c), -a,
    -a * b / (1 + c), 1 - b**2 / (1 + c), -b)])
zero = np.argmin(np.hypot(*frq))
clear_vector = np.sum(np.abs(vector_rows[:, zero])**2)
clear_scalar = np.sum(np.abs(A[:, zero])**2)
assert abs(clear_scalar - 1) < 1e-12

FOCUS_CHANGE, EDGE_BIAS, FLARE, BLUR = 100.0, 2.5, 0.02, 20.0
open_fraction = sum(w * h for _, _, w, h in OPENINGS) / PERIOD**2
coeff = np.fft.fft2(image.reshape(N_GRID, N_GRID)) / N_GRID**2
k = np.fft.fftfreq(N_GRID, 1 / N_GRID) / PERIOD
KX, KY = np.meshgrid(k, k, indexing="ij")


def blurred_cut(length):
    damped = coeff * np.exp(-2 * np.pi**2 * length**2 * (KX**2 + KY**2))
    return (damped.sum(axis=1) @ np.exp(2j * np.pi * np.outer(k, x_cut))).real


assert np.max(np.abs(blurred_cut(0.0) - abbe_cut)) < 1e-11
variants = {
    "source step 0.05 instead of 0.1": intensity(A_fine, MC),
    "vector field and obliquity in resist": intensity(vector_rows, MC) / clear_vector,
    "focus changed by +100 nm": intensity(
        shifted_pupils(src, frq, FOCUS + FOCUS_CHANGE), MC),
    "mask openings narrowed per edge": intensity(
        A, mask_spectrum(frq, EDGE_BIAS)[:, None] * cut_waves),
    "flare": (1 - FLARE) * abbe_cut + FLARE * open_fraction,
    "acid-diffusion blur": blurred_cut(BLUR),
}

# ---- output
print(f"wavelength {WAVELENGTH:.0f} nm, NA {NA:.2f}, annulus {SIGMA_IN}-{SIGMA_OUT}")
print(f"defocus {FOCUS:.0f} nm, coma {COMA} waves, mask period {PERIOD:.0f} nm")
print(f"source points N_s = {n_s}, mask frequencies N_f = {n_f}")
print(f"entries: A {n_s*n_f}, TCC {n_f**2}, ratio {n_f/n_s:.2f}")
print(f"memory: A {A.nbytes/1e6:.2f} MB, TCC {T.nbytes/1e6:.2f} MB")
print(f"period 600 nm: N_f = {len(frq_small[0])}, N_f/N_s = {len(frq_small[0])/n_s:.2f}")
print(f"period 6000 nm: N_f = {len(frq_large[0])}, N_f/N_s = {len(frq_large[0])/n_s:.2f}")
print(f"SVD against TCC: relative spectrum error {spectrum_error:.1e}")
print(f"SVD against direct images: max error {image_error:.1e} (clear field 1)")
print("first six sv^2:", " ".join(f"{w:.3f}" for w in weight[:6]))
print(f"sum of sv^2 (trace of TCC) {weight.sum():.3f}")
print(f"fraction in 20 kernels: {fraction[19]:.4f} (3000 nm), "
      f"{fraction_large[19]:.4f} (6000 nm)")
print(f"mask energy in band {energy:.5f}, open fraction {open_fraction:.5f}")
print(f"image peak on grid {image.max():.4f} (clear field 1)")
print(f"threshold {threshold:.4f}, full-model hole width {width:.2f} nm")
print("K, captured fraction, max image error, bound, width change (nm):")
for K in (5, 10, 20, n_c, 60, 90):
    change = printed_width(x_cut, kernel_cut[K - 1], threshold) - width
    print(f"  {K:3d} {fraction[K-1]:.4f} {max_error[K-1]:.2e} "
          f"{bound[K-1]:.2e} {change:+.3f}")
K_one = int(np.argmax(max_error < 0.01 * image.max())) + 1
print(f"kernels for max error below 1% of peak: {K_one}")
print(f"mean image error at K=20: {mean_formula:.3e}")
print(f"coarse source, {n_c} points: TCC error norm {coarse_norm:.3f}, "
      f"image error {coarse_image_error:.2e}")
print(f"SVD, {n_c} kernels: TCC error norm {svd_norm:.3f}, "
      f"image error {max_error[n_c-1]:.2e}")
print(f"pinholes {SEPARATION:.0f} nm apart: coherence {coherence:.4f}")
print(f"  max deviation from closed formula {pin_error:.4f}, "
      f"from incoherent sum {incoherent_error:.4f}")
print(f"weak singular value: exact {weak_exact:.4e}, SVD {weak_svd:.4e}, "
      f"via TCC {weak_tcc:.1e}")
print(f"source with {len(src_fine[0])} points: max image change {fine_image_error:.2e}")
print(f"assumed: resist index {RESIST_INDEX}, edge bias {EDGE_BIAS} nm, "
      f"flare {FLARE:.2f}, blur {BLUR:.0f} nm")
print("hole-width change at the fixed threshold (nm):")
for label, profile in variants.items():
    print(f"  {label}: {printed_width(x_cut, profile, threshold) - width:+.2f}")
print("success")
```

Running it gives:

```
wavelength 248 nm, NA 0.70, annulus 0.5-0.8
defocus 150 nm, coma 0.03 waves, mask period 3000 nm
source points N_s = 128, mask frequencies N_f = 733
entries: A 93824, TCC 537289, ratio 5.73
memory: A 1.50 MB, TCC 8.60 MB
period 600 nm: N_f = 29, N_f/N_s = 0.23
period 6000 nm: N_f = 2933, N_f/N_s = 22.91
SVD against TCC: relative spectrum error 2.2e-16
SVD against direct images: max error 1.0e-15 (clear field 1)
first six sv^2: 98.991 35.182 35.079 10.285 10.116 4.358
sum of sv^2 (trace of TCC) 224.812
fraction in 20 kernels: 0.9452 (3000 nm), 0.9445 (6000 nm)
mask energy in band 0.01882, open fraction 0.02222
image peak on grid 0.5458 (clear field 1)
threshold 0.1963, full-model hole width 200.37 nm
K, captured fraction, max image error, bound, width change (nm):
    5 0.8436 1.39e-02 8.20e-02 -3.210
   10 0.9073 3.27e-03 2.21e-02 -1.202
   20 0.9452 7.93e-04 9.50e-03 -0.268
   36 0.9664 4.42e-04 3.45e-03 -0.113
   60 0.9807 3.00e-04 1.93e-03 -0.025
   90 0.9914 1.87e-04 1.21e-03 -0.009
kernels for max error below 1% of peak: 8
mean image error at K=20: 3.016e-04
coarse source, 36 points: TCC error norm 8.986, image error 2.42e-02
SVD, 36 kernels: TCC error norm 0.183, image error 4.42e-04
pinholes 300 nm apart: coherence -0.3402
  max deviation from closed formula 0.0026, from incoherent sum 0.0920
weak singular value: exact 5.2042e-09, SVD 5.2042e-09, via TCC 5.9e-07
source with 496 points: max image change 9.24e-03
assumed: resist index 1.7, edge bias 2.5 nm, flare 0.02, blur 20 nm
hole-width change at the fixed threshold (nm):
  source step 0.05 instead of 0.1: +0.10
  vector field and obliquity in resist: -2.56
  focus changed by +100 nm: -17.07
  mask openings narrowed per edge: -10.61
  flare: -2.72
  acid-diffusion blur: -3.04
success
```
